# Slowing of a fast silicon atom in cold hydrogen: verification in Python

```python
# Result under test: a silicon atom of 2 eV that collides with resting,
# structureless H2 (hard spheres, isotropic in the centre-of-mass frame)
# has mean energy E0*r**n after n collisions, r = (m1^2+m2^2)/(m1+m2)^2,
# and this mean is below 0.1 eV for the first time at n = 23.
# Symbols: m1 = Si mass, m2 = H2 mass, M = m1+m2, mu = reduced mass,
# alpha = least retained energy fraction, xi = mean logarithmic energy loss.
# Internal units: energy eV, mass u, speed sqrt(eV/u).
import numpy as np
from scipy import constants as sc
from pyscf.data.elements import MASSES

rng = np.random.default_rng(12345)
m1 = MASSES[14]
m2 = 2 * MASSES[1]
M = m1 + m2
mu = m1 * m2 / M
E0, Et = 2.0, 0.1
kB = sc.k / sc.e
speed_unit = np.sqrt(sc.e / sc.atomic_mass)   # m/s per sqrt(eV/u)

# Derived formulas
r = (m1**2 + m2**2) / M**2
alpha = ((m1 - m2) / M)**2
xi = 1 + alpha * np.log(alpha) / (1 - alpha)
n_real = np.log(E0 / Et) / (-np.log(r))
n_first = int(np.floor(n_real)) + 1
n_geo_real = np.log(E0 / Et) / xi
n_min = int(np.floor(np.log(E0 / Et) / (-np.log(alpha)))) + 1

# Hard-sphere impulse along the line of centres, b^2 uniform (d = 1, v = 1)
K = 20000
b2 = (np.arange(K) + 0.5) / K
normal = np.stack([np.sqrt(1 - b2), np.sqrt(b2)], axis=1)
impulse = 2 * mu * normal[:, 0]
v_si = np.array([1.0, 0.0]) - (impulse / m1)[:, None] * normal
v_h2 = (impulse / m2)[:, None] * normal
ratio = np.sum(v_si**2, axis=1)
total = m1 * ratio + m2 * np.sum(v_h2**2, axis=1)
assert np.allclose(total, m1, rtol=1e-12)
rel = v_si - v_h2
cos_chi = rel[:, 0] / np.linalg.norm(rel, axis=1)
uniform = -1 + 2 * (np.arange(K) + 0.5) / K
assert np.max(np.abs(np.sort(cos_chi) - uniform)) < 1e-9
assert np.allclose(ratio, 1 - 2 * m1 * m2 / M**2 * (1 - cos_chi), atol=1e-12)
assert abs(ratio.mean() - r) < 1e-10
assert abs(ratio.min() - alpha) < 2 / K
lab_angle = np.arctan2(np.abs(v_si[:, 1]), v_si[:, 0])
max_angle = np.arcsin(m2 / m1)
assert abs(lab_angle.max() - max_angle) < 1e-6

# Forward-biased angular law with mean cosine 0.2
weight = 1 + 0.6 * cos_chi
mean_cos = np.average(cos_chi, weights=weight)
r_forward = np.average(ratio, weights=weight)
assert abs(mean_cos - 0.2) < 1e-6
assert abs(r_forward - (1 - 2*m1*m2/M**2 * (1 - mean_cos))) < 1e-10
n_forward = int(np.floor(np.log(E0 / Et) / (-np.log(r_forward)))) + 1


def directions(count):
    c = rng.uniform(-1, 1, count)
    phi = rng.uniform(0, 2 * np.pi, count)
    s = np.sqrt(1 - c * c)
    return np.stack([s * np.cos(phi), s * np.sin(phi), c], axis=1)


def partners(v, T):
    """Velocities of H2 partners, density = Maxwell times relative speed."""
    u = np.zeros_like(v)
    if T == 0:
        return u
    s = np.sqrt(kB * T / m2)
    mean_speed = s * np.sqrt(8 / np.pi)
    pending = np.arange(len(v))
    while pending.size:
        vp = v[pending]
        w = np.sqrt(np.sum(vp**2, axis=1))
        plain = rng.random(pending.size) < w / (w + mean_speed)
        size = s * np.sqrt(2 * rng.standard_gamma(np.where(plain, 1.5, 2.0)))
        trial = size[:, None] * directions(pending.size)
        g = np.sqrt(np.sum((vp - trial)**2, axis=1))
        ok = rng.random(pending.size) * (w + size) < g
        u[pending[ok]] = trial[ok]
        pending = pending[~ok]
    return u


def simulate(atoms, steps, T=0.0, quantum=0.0, keep=23):
    """Energies after each collision, and velocities after 'keep' ones."""
    v = np.zeros((atoms, 3))
    v[:, 2] = np.sqrt(2 * E0 / m1)
    energies = np.empty((steps + 1, atoms))
    energies[0] = E0
    kept = None
    for n in range(1, steps + 1):
        u = partners(v, T)
        g2 = np.sum((v - u)**2, axis=1)
        if quantum > 0:
            g2 = np.where(0.5*mu*g2 > quantum, g2 - 2*quantum/mu, g2)
        centre = (m1 * v + m2 * u) / M
        v = centre + (m2 / M) * np.sqrt(g2)[:, None] * directions(atoms)
        energies[n] = 0.5 * m1 * np.sum(v**2, axis=1)
        if n == keep:
            kept = v.copy()
    return energies, kept


def first_below(means):
    hits = np.flatnonzero(means < Et)
    return int(hits[0]) if hits.size else None


# Cold gas: vector simulation against the derived law
N = 60000
cold, v23 = simulate(N, 50)
cold_mean = cold.mean(axis=1)
cold_se = cold.std(axis=1) / np.sqrt(N)
law = E0 * r**np.arange(51)
assert np.all(np.abs(cold_mean[1:31] - law[1:31]) < 5 * cold_se[1:31])
assert first_below(cold_mean) == n_first == 23
assert law[22] > Et > law[23]
logs = np.log(cold[23] / E0)
assert abs(logs.mean() + 23 * xi) < 5 * logs.std() / np.sqrt(N)
assert np.all(cold[-1] < Et)
passage = np.sum(cold >= Et, axis=0)      # energy only falls in a cold gas
assert passage.min() >= n_min
above = np.mean(cold[23] >= Et)
heading = np.mean(v23[:, 2] / np.sqrt(np.sum(v23**2, axis=1)))

# Thermal gas: simulation, checked against its long-run mean energy
floor_factor = 1.5 + 0.5 * m2 / M
T_limit = Et / (kB * floor_factor)
thermal = []
for T in (300.0, 500.0, 1000.0):
    hot, _ = simulate(N, 80, T=T)
    hot_mean = hot.mean(axis=1)
    hot_se = hot.std(axis=1) / np.sqrt(N)
    floor = kB * T * floor_factor
    # 0.5 percent allows for the remaining transient after 80 collisions
    assert abs(hot_mean[-1] - floor) < 5 * hot_se[-1] + 0.005 * floor
    thermal.append((T, floor, first_below(hot_mean), hot_mean, hot_se))
assert thermal[2][2] is None

# Rotational excitation J = 0 to 2 in every open collision, cold gas
bond = 0.074e-9
inertia = (MASSES[1] / 2) * sc.atomic_mass * bond**2
rot_quantum = 6 * sc.hbar**2 / (2 * inertia) / sc.e
rot, _ = simulate(N, 40, quantum=rot_quantum)
rot_mean = rot.mean(axis=1)
rot_se = rot.std(axis=1) / np.sqrt(N)
n_rot = first_below(rot_mean)
E_cm = E0 * m2 / M
vib_quantum = 0.5
assert E_cm < vib_quantum

# Free path in the cold gas
p_torr, T_gas, d_nm = 0.1, 300.0, 0.3
density = p_torr * sc.torr / (sc.k * T_gas)
path_mm = 1e3 / (density * np.pi * (d_nm * 1e-9)**2)

print(f"Si mass m1 = {m1:.3f} u")
print(f"H2 mass m2 = {m2:.3f} u")
print(f"start energy = {E0:.1f} eV, threshold = {Et:.1f} eV")
print(f"mean retained fraction r = {r:.5f}")
print(f"mean lost fraction 1-r = {1-r:.5f}")
print(f"least retained fraction alpha = {alpha:.5f}")
print(f"ln(E0/Et) = {np.log(E0/Et):.5f}, -ln r = {-np.log(r):.5f}")
print(f"real-valued crossing number = {n_real:.3f}")
print(f"first whole number below threshold = {n_first}")
for n in (1, 5, 10, 22, 23):
    print(f"mean energy after {n} collisions: law {law[n]:.4f} eV, "
          f"simulated {cold_mean[n]:.4f} +- {cold_se[n]:.4f} eV")
print(f"start energies that also give 23: {Et/r**22:.3f} "
      f"to {Et/r**23:.3f} eV")
print(f"mean logarithmic loss xi = {xi:.5f}")
print(f"geometric mean crosses at {n_geo_real:.3f}, "
      f"first whole number {int(np.floor(n_geo_real))+1}")
print(f"fewest collisions possible for one atom = {n_min}")
print(f"single atoms, simulated: mean number needed {passage.mean():.2f}, "
      f"standard deviation {passage.std():.2f}")
print(f"share of atoms at or above 0.1 eV after 23 = {100*above:.1f} %")
print(f"largest lab deflection in one collision = "
      f"{np.degrees(max_angle):.2f} degrees")
print(f"mean cosine to first direction after 23 = {heading:.3f}")
print(f"gas: {p_torr} Torr, {T_gas:.0f} K, contact distance {d_nm} nm")
print(f"H2 number density = {density:.3e} m^-3")
print(f"cold-gas free path = {path_mm:.2f} mm, "
      f"23 free paths = {23*path_mm:.1f} mm")
print(f"Si speed at 2 eV = {np.sqrt(2*E0/m1)*speed_unit:.0f} m/s, "
      f"at 0.1 eV = {np.sqrt(2*Et/m1)*speed_unit:.0f} m/s")
print(f"H2 mean thermal speed at 300 K = "
      f"{np.sqrt(8*kB*300/(np.pi*m2))*speed_unit:.0f} m/s")
for T, floor, n, means, errs in thermal:
    print(f"H2 at {T:.0f} K: long-run mean energy {floor:.4f} eV, "
          f"simulated {means[-1]:.4f} +- {errs[-1]:.4f} eV")
    print(f"  mean after 23 collisions = {means[23]:.4f} "
          f"+- {errs[23]:.4f} eV")
    if n is None:
        print("  not below 0.1 eV within 80 collisions")
    else:
        print(f"  first below at {n}: {means[n-1]:.4f} then "
              f"{means[n]:.4f} +- {errs[n]:.4f} eV")
print(f"gas temperature with long-run mean 0.1 eV = {T_limit:.0f} K")
print(f"first collision energy in centre-of-mass frame = {E_cm:.4f} eV")
print(f"rough H2 vibrational quantum (input) = {vib_quantum:.1f} eV")
print(f"H2 rotational step 0 to 2 (bond {bond*1e9:.3f} nm) = "
      f"{rot_quantum:.4f} eV")
print(f"Si energy needed to open that step = {rot_quantum*M/m2:.3f} eV")
print(f"with every open step excited: first below at {n_rot}: "
      f"{rot_mean[n_rot-1]:.4f} then {rot_mean[n_rot]:.4f} "
      f"+- {rot_se[n_rot]:.4f} eV")
print(f"forward bias, mean cosine {mean_cos:.2f}: r = {r_forward:.5f}, "
      f"first below at {n_forward}")
print("finished without a failed check")
```

Printed output:

```
Si mass m1 = 28.085 u
H2 mass m2 = 2.016 u
start energy = 2.0 eV, threshold = 0.1 eV
mean retained fraction r = 0.87502
mean lost fraction 1-r = 0.12498
least retained fraction alpha = 0.75004
ln(E0/Et) = 2.99573, -ln r = 0.13351
real-valued crossing number = 22.439
first whole number below threshold = 23
mean energy after 1 collisions: law 1.7500 eV, simulated 1.7503 +- 0.0006 eV
mean energy after 5 collisions: law 1.0259 eV, simulated 1.0257 +- 0.0008 eV
mean energy after 10 collisions: law 0.5263 eV, simulated 0.5262 +- 0.0006 eV
mean energy after 22 collisions: law 0.1060 eV, simulated 0.1060 +- 0.0002 eV
mean energy after 23 collisions: law 0.0928 eV, simulated 0.0928 +- 0.0002 eV
start energies that also give 23: 1.886 to 2.156 eV
mean logarithmic loss xi = 0.13693
geometric mean crosses at 21.878, first whole number 22
fewest collisions possible for one atom = 11
single atoms, simulated: mean number needed 22.56, standard deviation 2.87
share of atoms at or above 0.1 eV after 23 = 35.2 %
largest lab deflection in one collision = 4.12 degrees
mean cosine to first direction after 23 = 0.961
gas: 0.1 Torr, 300 K, contact distance 0.3 nm
H2 number density = 3.219e+21 m^-3
cold-gas free path = 1.10 mm, 23 free paths = 25.3 mm
Si speed at 2 eV = 3707 m/s, at 0.1 eV = 829 m/s
H2 mean thermal speed at 300 K = 1775 m/s
H2 at 300 K: long-run mean energy 0.0396 eV, simulated 0.0393 +- 0.0001 eV
  mean after 23 collisions = 0.0907 +- 0.0003 eV
  first below at 23: 0.1003 then 0.0907 +- 0.0003 eV
H2 at 500 K: long-run mean energy 0.0661 eV, simulated 0.0659 +- 0.0002 eV
  mean after 23 collisions = 0.1119 +- 0.0004 eV
  first below at 25: 0.1047 then 0.0985 +- 0.0003 eV
H2 at 1000 K: long-run mean energy 0.1321 eV, simulated 0.1318 +- 0.0004 eV
  mean after 23 collisions = 0.1713 +- 0.0006 eV
  not below 0.1 eV within 80 collisions
gas temperature with long-run mean 0.1 eV = 757 K
first collision energy in centre-of-mass frame = 0.1339 eV
rough H2 vibrational quantum (input) = 0.5 eV
H2 rotational step 0 to 2 (bond 0.074 nm) = 0.0454 eV
Si energy needed to open that step = 0.678 eV
with every open step excited: first below at 23: 0.1032 then 0.0903 +- 0.0001 eV
forward bias, mean cosine 0.20: r = 0.90002, first below at 29
finished without a failed check
```
